# Orbital composition and back-bond geometry from a hyperfine tensor: the Pb centre at (111)Si/SiO₂

The hyperfine tensor of a dangling-bond defect has two independent components when the site has threefold symmetry. From them follow the s and p populations of the unpaired electron on the central atom, the fraction of the electron located there, and the angle between the back bonds.

## 1. Model and premises

The Pb centre is modelled as a silicon atom at the (111)Si/SiO₂ interface, bonded to three silicon atoms below it. Its fourth orbital points along the interface normal, taken as the $z$ axis, and holds one unpaired electron. The premises are:

1. The electron has spin $S=1/2$, an isotropic factor $g$ and no orbital contribution to the hyperfine coupling. The central nucleus has spin $I=1/2$.
2. The spin density equals $|\psi|^2$, where $\psi$ is the normalised real orbital of the unpaired electron. Spin polarisation of the other electrons is left out.
3. On the central atom $\psi$ has the form $\eta h_0$, where $h_0$ is a normalised hybrid of one valence s and three valence p orbitals. The rest of $\psi$ lies on other atoms, in orbitals orthogonal to those of the central atom.
4. The rest of $\psi$ contributes nothing to the hyperfine tensor of the central nucleus, either by itself or through cross terms.
5. The site has threefold rotation symmetry about $z$. The central atom forms four real orthonormal hybrids: $h_0$ and three equivalent back hybrids, whose axes lie along the bonds.

An E′ centre modelled as a silicon atom with three equivalent oxygen neighbours satisfies the same premises if its unpaired electron occupies the fourth hybrid. The equations below then apply with that site's readings.

The spin operators are dimensionless, and the hyperfine energy is written $H_{\rm hf}=\mathbf S\cdot\mathsf A\cdot\mathbf I$. Thus $\mathsf A$ is an energy; numerical values are quoted as frequencies, $\mathsf A/h$.

## 2. From spectrum to tensor components

By symmetry, $\mathsf A$ is diagonal with components $A_\perp,A_\perp,A_\parallel$ along $x,y,z$. Let the magnetic field $B$ be strong enough that $g\mu_BB$ greatly exceeds the hyperfine energies. Terms that change the electron quantum number $m_S$ may then be dropped.

For a field along the interface normal, the remaining hyperfine term is $A_\parallel S_zI_z$. A transition from $m_S=-1/2$ to $m_S=+1/2$ at fixed nuclear quantum number $m_I$ requires the energy

$$h\nu=g\mu_BB+A_\parallel m_I .$$

The nuclear Zeeman energy is the same before and after the transition, so it cancels. The two values $m_I=\pm1/2$ give two lines separated by $|A_\parallel|/h$ at fixed field.

For a field in the interface plane, say along $x$, the remaining term is $A_\perp S_xI_x$. The same argument gives a separation $|A_\perp|/h$. Two field orientations therefore supply both magnitudes.

## 3. The hyperfine tensor of an s–p hybrid

### Contact and dipolar parts

The electron moment is $-g\mu_B\mathbf S$ and the nuclear moment is $g_n\mu_N\mathbf I$. Define $K=g\mu_Bg_n\mu_N$. The magnetic interaction of two point dipoles, including its contact term, is

$$H=\frac{\mu_0K}{4\pi}\,\frac{3(\mathbf S\cdot\hat{\mathbf r})(\mathbf I\cdot\hat{\mathbf r})-\mathbf S\cdot\mathbf I}{r^3}+\frac{2\mu_0K}{3}\,\delta(\mathbf r)\,\mathbf S\cdot\mathbf I .$$

Here $\mathbf r$ runs from nucleus to electron. The first term is integrated outside a small sphere around the nucleus, whose radius then goes to zero; the delta function accounts for the sphere. Averaging over $|\psi|^2$ gives

$$A_{ij}=A_{\rm iso}\delta_{ij}+T_{ij},\qquad A_{\rm iso}=\frac{2\mu_0K}{3}|\psi(0)|^2,$$

$$T_{ij}=\frac{\mu_0K}{4\pi}\int|\psi|^2\,\frac{3\hat r_i\hat r_j-\delta_{ij}}{r^3}\,d^3r .$$

### Inserting the hybrid

Threefold symmetry puts the p part of $h_0$ along $z$. With the signs of the orbitals chosen suitably,

$$h_0=a\,s+\sqrt{1-a^2}\;p_z,\qquad 0\le a<1 .$$

The number $a^2$ is the normalised s fraction of the hybrid.

**Contact part.** A p orbital vanishes at its own nucleus. Hence $|\psi(0)|^2=\eta^2a^2|s(0)|^2$, and

$$A_{\rm iso}=\eta^2a^2A_s,\qquad A_s=\frac{2\mu_0K}{3}|s(0)|^2 .$$

**Dipolar part.** The density $h_0^2$ has three contributions:

- The $s^2$ term is spherical. The average of $3\hat r_i\hat r_j-\delta_{ij}$ over a sphere is zero, so this term drops out.
- The product $s\,p_z$ changes sign under $\mathbf r\to-\mathbf r$, while the dipolar factor does not. Its integral is zero.
- The $p_z^2$ term has the normalised angular density $(3/4\pi)\cos^2\theta_r$, where $\theta_r$ is the polar angle of $\mathbf r$. It gives $\langle\hat r_z^2\rangle=3/5$. Since the three squares add to one and $x$ and $y$ are equivalent, $\langle\hat r_x^2\rangle=\langle\hat r_y^2\rangle=1/5$.

The angular factors are therefore $3\cdot\frac35-1=\frac45$ along $z$ and $3\cdot\frac15-1=-\frac25$ along $x$ and $y$. The off-diagonal averages vanish because their integrands are odd in $x$ or $y$. Define

$$b_p=\frac25\,\frac{\mu_0K}{4\pi}\langle r^{-3}\rangle_p,\qquad b=\eta^2(1-a^2)\,b_p ,$$

where $\langle r^{-3}\rangle_p$ is the average over the normalised p orbital. Then $T_{zz}=2b$ and $T_{xx}=T_{yy}=-b$, so

$$A_\parallel=A_{\rm iso}+2b,\qquad A_\perp=A_{\rm iso}-b .$$

Adding the first equation to twice the second removes $b$. Subtracting the second from the first removes $A_{\rm iso}$:

$$A_{\rm iso}=\frac{A_\parallel+2A_\perp}{3},\qquad b=\frac{A_\parallel-A_\perp}{3}.$$

## 4. Populations and localisation

Divide each part by its atomic constant:

$$u=\frac{A_{\rm iso}}{A_s}=\eta^2a^2,\qquad v=\frac{b}{b_p}=\eta^2(1-a^2).$$

These are the s and p populations of the unpaired electron on the central atom. Their sum and ratio separate localisation from hybridisation:

$$\eta^2=u+v,\qquad a^2=\frac{u}{u+v}.$$

The geometry requires $a^2$, the s fraction normalised to the central atom. Using $u$ in its place would mix the loss of spin density to other atoms into the bond angle.

### Choosing the signs

The line separations give magnitudes, whereas the formulas need signed components. Both $A_s$ and $b_p$ carry the sign of $K$. Since populations cannot be negative, $A_{\rm iso}$ and $b$ cannot have opposite signs.

Suppose $A_\parallel$ and $A_\perp$ had opposite signs. Apart from a common sign, this would give

$$A_{\rm iso}=\frac{|A_\parallel|-2|A_\perp|}{3},\qquad b=\frac{|A_\parallel|+|A_\perp|}{3}.$$

If $|A_\parallel|<2|A_\perp|$, these two values have opposite signs and the choice is excluded. The components then have the same sign. A common reversal of $A_\parallel$, $A_\perp$, $A_s$ and $b_p$ leaves $u$ and $v$ unchanged, so magnitudes may be used throughout.

## 5. Back-bond angle from orthogonality

Let the unit vector $\mathbf n_i$ point along back bond $i$, and let $p_{\mathbf n_i}$ be the p orbital along it. The three equivalent back hybrids are

$$h_i=c\,s+d\,p_{\mathbf n_i},\qquad c\ge0,\quad d>0,\quad c^2+d^2=1 .$$

**Step 1: count the s orbital.** The four orthonormal hybrids span the same space as the one s and three p orbitals. The squared projections of the normalised s orbital on them therefore add to one:

$$a^2+3c^2=1\quad\Rightarrow\quad c^2=\frac{1-a^2}{3},\qquad d^2=\frac{2+a^2}{3}.$$

**Step 2: make two back hybrids orthogonal.** The overlap of two p orbitals on the same atom equals the cosine of the angle between their axes. With $\varphi$ the angle between two back bonds,

$$0=\langle h_1|h_2\rangle=c^2+d^2\cos\varphi .$$

Inserting $c^2$ and $d^2$ gives

$$\boxed{\cos\varphi=-\frac{1-a^2}{2+a^2}}$$

**Step 3: make a back hybrid orthogonal to $h_0$.** With $\theta$ the angle between the dangling hybrid and a back bond,

$$0=ac+\sqrt{1-a^2}\,d\cos\theta .$$

Since $c=\sqrt{(1-a^2)/3}$, the factor $\sqrt{1-a^2}$ cancels, leaving

$$\cos\theta=-\frac{a}{\sqrt{2+a^2}} .$$

**Step 4: check the two angles against each other.** Three directions at polar angle $\theta$, separated by $2\pi/3$ in azimuth, satisfy

$$\cos\varphi=\cos^2\theta+\sin^2\theta\cos\frac{2\pi}{3}=\frac{3\cos^2\theta-1}{2}.$$

Putting $\cos^2\theta=a^2/(2+a^2)$ into this relation returns the boxed formula.

For bond length $\ell$, the central atom stands above the plane of its three neighbours by

$$z_0=\ell\,|\cos\theta|=\frac{a\,\ell}{\sqrt{2+a^2}} .$$

Three values of $a^2$ show the trend:

| Hybrid $h_0$ | $a^2$ | $\cos\varphi$ | $z_0/\ell$ |
|---|---|---|---|
| pure p, planar site | $0$ | $-1/2$ | $0$ |
| sp³, tetrahedral site | $1/4$ | $-1/3$ | $1/3$ |
| limit of pure s | $a^2\to1$ | $\to0$ | $\to1/\sqrt3$ |

More p character in the dangling hybrid means a flatter site. The boxed relation can also be inverted to predict the s fraction from a known geometry:

$$a^2=\frac{1+2\cos\varphi}{1-\cos\varphi}.$$

## 6. Sharing the electron over equivalent atoms

Let $\psi$ now be spread equally over $N$ equivalent atoms, each with the same local s fraction $a^2$. Orbitals on different atoms are orthogonal, and each nucleus is coupled to the density on its own atom, as in premises 3 and 4. If the total weight on these atoms is $W$, each atom carries $\eta^2=W/N$.

Both tensor parts are proportional to $\eta^2$. Compared with the same weight $W$ on a single atom,

$$A_{\rm iso}^{(N)}=\frac{A_{\rm iso}^{(1)}}{N},\qquad b^{(N)}=\frac{b^{(1)}}{N}.$$

The ratio $u/(u+v)$ is unchanged, and so is the bond angle derived from it. Normalisation requires $W=N\eta^2\le1$, which gives a bound from the tensor of one nucleus:

$$N\le\frac1{\eta^2}.$$

A value $\eta^2>1/2$ therefore excludes equal sharing over two or more atoms.

## 7. How input errors reach the angle

Differentiating $a^2=u/(u+v)$ gives

$$\delta(a^2)=a^2(1-a^2)\left(\frac{\delta u}{u}-\frac{\delta v}{v}\right).$$

A common scale error in $u$ and $v$ cancels here, whereas it enters $\eta^2$ in full. Next, the boxed formula gives

$$-\sin\varphi\,\delta\varphi=\frac{3\,\delta(a^2)}{(2+a^2)^2},\qquad \sin\varphi=\frac{\sqrt{3(1+2a^2)}}{2+a^2}.$$

Combining these relations yields the first-order change of the angle in radians:

$$\delta\varphi=-\frac{\sqrt3\,a^2(1-a^2)}{(2+a^2)\sqrt{1+2a^2}}\left(\frac{\delta u}{u}-\frac{\delta v}{v}\right).$$

## 8. Numerical illustration for a model Pb centre

Take as exercise readings a line separation of 420 MHz with the field along the interface normal and 250 MHz with the field in the interface plane. The atomic constants are assumed model parameters with magnitudes $A_s/h=$ 4600 MHz and $b_p/h=$ 115 MHz.

**Signs.** The first reading is less than twice the second, so Section 4 excludes opposite signs. The two magnitudes are inserted with the same sign.

**Tensor parts.** The isotropic part is (420 + 2 × 250)/3 = 306.7 MHz. The dipolar part is (420 − 250)/3 = 56.67 MHz.

**Populations and geometry.** Division by the atomic constants and use of the formulas above give:

| Quantity | Value for the model |
|---|---|
| s population $u$ | 0.0667 |
| p population $v$ | 0.493 |
| localisation $\eta^2=u+v$ | 0.559 |
| normalised s fraction $a^2$ | 0.119 |
| back-bond angle $\varphi$ | 114.6° |
| angle $\theta$ from dangling hybrid to bond | 103.7° |
| relative height $z_0/\ell$ | 0.237 |

The s fraction is below $1/4$, so the site is flatter than a tetrahedral one, whose bond angle is 109.5°. At equal bond length, the central atom is closer to the plane of its neighbours by 0.0962 $\ell$.

**Sharing.** Since $\eta^2$ exceeds $1/2$, the bound of Section 6 leaves $N=1$. The remaining weight, 0.441, lies on other atoms.

**Sensitivity.** Raising the assumed $b_p$ by one tenth and repeating the calculation changes $\eta^2$ from 0.559 to 0.515. The back-bond angle changes by −0.43°, to 114.1°.

For these readings and assumed atomic constants, the model Pb centre has 55.9 % of its unpaired electron on the central silicon atom, in a hybrid with 11.9 % s character, and a back-bond angle of 114.6°.